# Plane-stress stiffness of an anisotropic film of any orientation: a numerical check

```python
"""Plane-stress stiffness of a film of any orientation.

Result under test: Q = C_pp - C_po inv(C_oo) C_op, where C is the stiffness
rotated to film axes (rows x, y, z=n of the matrix 'axes'), p = (xx, yy, xy)
are the imposed in-plane strains and o = (zz, yz, xz) the strains relaxed by
the traction-free face. Shears are engineering shears. Q gives both the
in-plane stress Q e and the relaxed energy density e.Q.e/2.
M = (Q11 + 2 Q12 + Q22)/2 is the equibiaxial modulus.
Stiffness, stress and energy density are in eV/angstrom^3.
"""
import itertools
import numpy as np
from scipy.constants import e as elementary_charge, angstrom
from scipy.optimize import minimize

VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
IN_PLANE, OUT_PLANE = [0, 1, 5], [2, 3, 4]


def to_tensor(matrix):
    return matrix[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def to_matrix(tensor):
    return np.array([[tensor[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])


def rotate(tensor, axes):
    for _ in range(4):  # each pass rotates the first index and moves it last
        tensor = np.tensordot(tensor, axes, axes=(0, 1))
    return tensor


def film_axes(normal, hint=None):
    z = np.array(normal, float)
    z /= np.linalg.norm(z)
    if hint is None:
        hint = np.eye(3)[np.argmin(abs(z))]
    x = np.array(hint, float)
    x -= z * (x @ z)
    x /= np.linalg.norm(x)
    return np.array([x, np.cross(z, x), z])


def schur(matrix, keep, drop):
    coupling = matrix[np.ix_(drop, keep)]
    relaxed = np.linalg.solve(matrix[np.ix_(drop, drop)], coupling)
    return matrix[np.ix_(keep, keep)] - coupling.T @ relaxed


def plane_stiffness(tensor, axes, drop=OUT_PLANE):
    return schur(to_matrix(rotate(tensor, axes)), IN_PLANE, drop)


def biaxial(q):
    return (q[0, 0] + 2 * q[0, 1] + q[1, 1]) / 2


def cubic(c11, c12, c44):
    matrix = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    matrix[:3, :3] += c12
    return to_tensor(matrix)


def cubic_modulus(c11, c12, c44, n):
    bulk = (c11 + 2 * c12) / 3
    delta = c11 - c12 - 2 * c44
    g = np.sum(n**2 / (c44 + delta * n**2))
    return 4.5 * bulk * (1 - bulk / (c12 + c44 + 1 / g))


def strain_tensor(in_plane, out_plane):
    xx, yy, xy = in_plane
    zz, yz, xz = out_plane
    return np.array([[xx, xy/2, xz/2], [xy/2, yy, yz/2], [xz/2, yz/2, zz]])


def show(label, values, unit, digits=5):
    values = np.round(np.atleast_1d(values), digits) + 0.0
    print(f"{label}: " + " ".join(f"{v:.{digits}f}" for v in values)
          + f" {unit}")


# General triclinic stiffness: minimize the energy directly in crystal axes.
rng = np.random.default_rng(7)
factor = rng.normal(size=(6, 6))
triclinic = to_tensor(0.1 * factor @ factor.T + 0.5 * np.eye(6))
axes = film_axes(rng.normal(size=3), rng.normal(size=3))
q_tri = plane_stiffness(triclinic, axes)


def relaxed_energy(in_plane):
    def energy(out_plane):
        strain = axes.T @ strain_tensor(in_plane, out_plane) @ axes
        return 0.5 * np.einsum('ij,ijkl,kl', strain, triclinic, strain)
    return minimize(energy, np.zeros(3), method='BFGS').fun


unit_strains = np.eye(3)
single = [relaxed_energy(u) for u in unit_strains]
q_min = np.diag(2 * np.array(single))
for i, j in [(0, 1), (0, 2), (1, 2)]:
    pair = relaxed_energy(unit_strains[i] + unit_strains[j])
    q_min[i, j] = q_min[j, i] = pair - single[i] - single[j]
minimum_error = np.max(abs(q_min - q_tri))
assert minimum_error < 1e-6  # limited by finite-difference gradients

# Inverse of the in-plane compliance block, from the unrotated compliance.
full = to_matrix(rotate(triclinic, axes))
compliance = np.zeros((3, 3))
crystal_compliance = np.linalg.inv(to_matrix(triclinic))
for col, (a, b) in enumerate([(0, 0), (1, 1), (0, 1)]):
    film_stress = np.zeros((3, 3))
    film_stress[a, b] = film_stress[b, a] = 1.0
    stress = axes.T @ film_stress @ axes
    eng = crystal_compliance @ np.array([stress[p] for p in PAIRS])
    strain = np.array([[eng[0], eng[5]/2, eng[4]/2],
                       [eng[5]/2, eng[1], eng[3]/2],
                       [eng[4]/2, eng[3]/2, eng[2]]])
    strain = axes @ strain @ axes.T
    compliance[:, col] = strain[0, 0], strain[1, 1], 2 * strain[0, 1]
compliance_error = np.max(abs(np.linalg.inv(compliance) - q_tri))
assert compliance_error < 1e-10

# Christoffel matrix and the rotation-free relaxed tensor.
n = axes[2]
christoffel = np.einsum('ijkl,j,l->ik', triclinic, n, n)
film_christoffel = (axes @ christoffel @ axes.T)[::-1, ::-1]
assert np.allclose(full[np.ix_(OUT_PLANE, OUT_PLANE)], film_christoffel)
traction = np.einsum('ijmq,q->ijm', triclinic, n)
free_tensor = triclinic - np.einsum(
    'ijm,mp,klp->ijkl', traction, np.linalg.inv(christoffel), traction)
free_matrix = to_matrix(rotate(free_tensor, axes))
expected = np.zeros((6, 6))
expected[np.ix_(IN_PLANE, IN_PLANE)] = q_tri
projector_error = np.max(abs(free_matrix - expected))
assert projector_error < 1e-10

# In-plane turn: rotate Q as a plane tensor, or repeat the full calculation.
angle = 0.63
turn = np.array([[np.cos(angle), np.sin(angle)],
                 [-np.sin(angle), np.cos(angle)]])
index = np.array([[0, 2], [2, 1]])
plane = rotate(q_tri[index[:, :, None, None], index[None, None]], turn)
plane_pairs = [(0, 0), (1, 1), (0, 1)]
turned = np.array([[plane[i, j, k, l] for k, l in plane_pairs]
                   for i, j in plane_pairs])
turn3 = np.eye(3)
turn3[:2, :2] = turn
q_turned = plane_stiffness(triclinic, turn3 @ axes)
assert np.allclose(turned, q_turned, atol=1e-11)
assert abs(biaxial(q_turned) - biaxial(q_tri)) < 1e-11

# Determinants multiply and negative-eigenvalue counts add.
counts = set()
for _ in range(200):
    trial = rng.normal(size=(6, 6))
    trial = trial + trial.T
    block = trial[np.ix_(OUT_PLANE, OUT_PLANE)]
    reduced = schur(trial, IN_PLANE, OUT_PLANE)
    negative = [int(np.sum(np.linalg.eigvalsh(m) < 0))
                for m in (trial, block, reduced)]
    assert negative[0] == negative[1] + negative[2]
    assert np.isclose(np.linalg.det(trial),
                      np.linalg.det(block) * np.linalg.det(reduced),
                      rtol=1e-7, atol=1e-7)
    counts.add(negative[0])
assert len(counts) > 2

# Miller normal of a triclinic cell against in-plane lattice vectors.
lattice = np.array([[3.0, 0.2, 0.1], [0.7, 4.0, 0.3], [0.5, 0.9, 5.0]])
reciprocal = np.linalg.solve(lattice, np.array([1.0, 2.0, 3.0]))
cross = np.cross(np.array([2, -1, 0]) @ lattice,
                 np.array([3, 0, -1]) @ lattice)
assert np.linalg.norm(np.cross(reciprocal, cross)) < 1e-10

# Cubic scans on both sides of isotropy.
normals = [np.array(h) for h in itertools.product(range(7), repeat=3)
           if any(h)]
constants = (1.0, 0.4, 0.5)
scan_error = 0.0
for params in (constants, (1.0, 0.4, 0.2)):
    tensor = cubic(*params)
    moduli = []
    for h in normals:
        frame = film_axes(h)
        modulus = biaxial(plane_stiffness(tensor, frame))
        closed = cubic_modulus(*params, frame[2])
        scan_error = max(scan_error, abs(modulus - closed))
        excess = biaxial(plane_stiffness(tensor, frame, [2])) - modulus
        symmetric = len(set(h[h > 0])) == 1
        assert excess > -1e-12
        assert (excess < 1e-10) == symmetric
        moduli.append(modulus)
    low = np.sort(normals[int(np.argmin(moduli))])
    high = np.sort(normals[int(np.argmax(moduli))])
    if 2 * params[2] < params[0] - params[1]:
        low, high = high, low
    assert low[1] == 0 and high[0] == high[2]
assert scan_error < 1e-11

# Worked film.
c11, c12, c44 = constants
film = cubic(*constants)
gpa = elementary_charge / angstrom**3 / 1e9
frame = film_axes([1, 1, 2], [1, -1, 0])
rotated = to_matrix(rotate(film, frame))
q = plane_stiffness(film, frame)
misfit, thickness = 0.01, 100.0
imposed = misfit * np.array([1.0, 1.0, 0.0])
relaxed = -np.linalg.solve(rotated[np.ix_(OUT_PLANE, OUT_PLANE)],
                           rotated[np.ix_(OUT_PLANE, IN_PLANE)] @ imposed)
stress = q @ imposed

# Hooke's law written directly for cubic axes checks stress and traction.
strain = frame.T @ strain_tensor(imposed, relaxed) @ frame
hooke = 2 * c44 * strain
for i in range(3):
    hooke[i, i] = (c11 - c12) * strain[i, i] + c12 * np.trace(strain)
film_stress = frame @ hooke @ frame.T
assert np.max(abs(film_stress[2])) < 1e-14
assert np.allclose([film_stress[0, 0], film_stress[1, 1], film_stress[0, 1]],
                   stress, atol=1e-14)
energy_density = 0.5 * np.sum(hooke * strain)
assert abs(energy_density - biaxial(q) * misfit**2) < 1e-14

# A (111) film is isotropic in its plane, yet needs shear relaxation.
frame111 = film_axes([1, 1, 1], [1, -1, 0])
q111 = plane_stiffness(film, frame111)
q111_zz = plane_stiffness(film, frame111, [2])
assert abs(q111[0, 0] - q111[1, 1]) < 1e-12
assert abs(q111[2, 2] - (q111[0, 0] - q111[0, 1]) / 2) < 1e-12
assert np.max(abs(q111[2, :2])) < 1e-12
assert q111_zz[0, 0] > q111[0, 0] + 1e-4

unit = "eV/A^3"
show("C11, C12, C44", constants, unit, 3)
show("bulk modulus K", (c11 + 2 * c12) / 3, unit)
show("anisotropy ratio A", 2 * c44 / (c11 - c12), "(no unit)")
show("1 eV/A^3 equals", gpa, "GPa", 4)
for name, row in zip("xyz", frame):
    show(f"(112) film axis {name}", row, "(no unit)")
print("(112) matrices: 6x6 order xx yy zz yz xz xy; 3x3 order xx yy xy")
for name, row in zip(("xx", "yy", "zz", "yz", "xz", "xy"), rotated):
    show(f"(112) rotated C row {name}", row, unit)
correction = rotated[np.ix_(IN_PLANE, IN_PLANE)] - q
for name, row in zip(("xx", "yy", "xy"), correction):
    show(f"(112) subtracted Schur term row {name}", row, unit)
for name, row in zip(("xx", "yy", "xy"), q):
    show(f"(112) Q row {name}", row, unit)
show("imposed equibiaxial strain", misfit, "(no unit)", 3)
show("(112) relaxed strains zz, yz, xz", relaxed, "(no unit)", 6)
show("(112) stresses xx, yy, xy", stress, unit, 6)
show("(112) stresses xx, yy, xy converted", stress * gpa, "GPa", 4)
show("(112) energy density", energy_density * 1e4, "1e-4 eV/A^3", 5)
show("film thickness", thickness, "A", 1)
show("(112) energy per area", energy_density * thickness, "eV/A^2", 6)
show("(112) top-face shift along y", relaxed[1] * thickness, "A", 4)
for miller in ([0, 0, 1], [0, 1, 1], [1, 1, 1], [1, 1, 2], [1, 2, 3]):
    local = film_axes(miller)
    exact = biaxial(plane_stiffness(film, local))
    only_zz = biaxial(plane_stiffness(film, local, [2]))
    name = "".join(map(str, miller))
    show(f"({name}) M, M with only zz relaxed", [exact, only_zz], unit)
    show(f"({name}) M converted", exact * gpa, "GPa", 2)
show("(111) Q11, Q12, Q66", [q111[0, 0], q111[0, 1], q111[2, 2]], unit)
show("(111) Q11 with only zz relaxed", q111_zz[0, 0], unit)
for row in q_tri:
    show("triclinic test Q row", row, unit)
print(f"largest Q error, direct minimization: {minimum_error:.1e} {unit}")
print(f"largest Q error, compliance route: {compliance_error:.1e} {unit}")
print(f"largest error, rotation-free tensor: {projector_error:.1e} {unit}")
print(f"largest M error, cubic closed form: {scan_error:.1e} {unit}")
print(f"cubic index triples scanned per parameter set: {len(normals)}")
print("no test failed")
```

Output:

```
C11, C12, C44: 1.000 0.400 0.500 eV/A^3
bulk modulus K: 0.60000 eV/A^3
anisotropy ratio A: 1.66667 (no unit)
1 eV/A^3 equals: 160.2177 GPa
(112) film axis x: 0.70711 -0.70711 0.00000 (no unit)
(112) film axis y: 0.57735 0.57735 -0.57735 (no unit)
(112) film axis z: 0.40825 0.40825 0.81650 (no unit)
(112) matrices: 6x6 order xx yy zz yz xz xy; 3x3 order xx yy xy
(112) rotated C row xx: 1.20000 0.26667 0.33333 -0.09428 0.00000 0.00000 eV/A^3
(112) rotated C row yy: 0.26667 1.26667 0.26667 0.00000 0.00000 0.00000 eV/A^3
(112) rotated C row zz: 0.33333 0.26667 1.20000 0.09428 0.00000 0.00000 eV/A^3
(112) rotated C row yz: -0.09428 0.00000 0.09428 0.36667 0.00000 0.00000 eV/A^3
(112) rotated C row xz: 0.00000 0.00000 0.00000 0.00000 0.43333 -0.09428 eV/A^3
(112) rotated C row xy: 0.00000 0.00000 0.00000 0.00000 -0.09428 0.36667 eV/A^3
(112) subtracted Schur term row xx: 0.13299 0.08110 0.00000 eV/A^3
(112) subtracted Schur term row yy: 0.08110 0.06048 0.00000 eV/A^3
(112) subtracted Schur term row xy: 0.00000 0.00000 0.02051 eV/A^3
(112) Q row xx: 1.06701 0.18557 0.00000 eV/A^3
(112) Q row yy: 0.18557 1.20619 0.00000 eV/A^3
(112) Q row xy: 0.00000 0.00000 0.34615 eV/A^3
imposed equibiaxial strain: 0.010 (no unit)
(112) relaxed strains zz, yz, xz: -0.005309 0.003936 0.000000 (no unit)
(112) stresses xx, yy, xy: 0.012526 0.013918 0.000000 eV/A^3
(112) stresses xx, yy, xy converted: 2.0069 2.2298 0.0000 GPa
(112) energy density: 1.32216 1e-4 eV/A^3
film thickness: 100.0 A
(112) energy per area: 0.013222 eV/A^2
(112) top-face shift along y: 0.3936 A
(001) M, M with only zz relaxed: 1.08000 1.08000 eV/A^3
(001) M converted: 173.04 GPa
(011) M, M with only zz relaxed: 1.35000 1.35000 eV/A^3
(011) M converted: 216.29 GPa
(111) M, M with only zz relaxed: 1.42105 1.42105 eV/A^3
(111) M converted: 227.68 GPa
(112) M, M with only zz relaxed: 1.32216 1.35000 eV/A^3
(112) M converted: 211.83 GPa
(123) M, M with only zz relaxed: 1.33007 1.35000 eV/A^3
(123) M converted: 213.10 GPa
(111) Q11, Q12, Q66: 1.11962 0.30144 0.40909 eV/A^3
(111) Q11 with only zz relaxed: 1.14386 eV/A^3
triclinic test Q row: 1.30430 -0.66763 0.02997 eV/A^3
triclinic test Q row: -0.66763 1.86323 0.11326 eV/A^3
triclinic test Q row: 0.02997 0.11326 0.39015 eV/A^3
largest Q error, direct minimization: 2.8e-11 eV/A^3
largest Q error, compliance route: 1.1e-15 eV/A^3
largest error, rotation-free tensor: 5.6e-16 eV/A^3
largest M error, cubic closed form: 1.1e-15 eV/A^3
cubic index triples scanned per parameter set: 342
no test failed
```
